Growth of a single compound layer between two saturated phases

Student: Ag₃Sn has one tin atom in every four. If its composition is fixed at 1/4, what gradient could carry tin through it?

Lecturer: No composition gradient, if the composition were the same everywhere in the layer. I describe the flux by Fick's first law, which needs a composition gradient, so the first premise is that the compound exists over a narrow range of composition. Let c be the atomic fraction of tin. The compound's range has width δ and is centred on c_i, so it runs from c_i − δ/2 to c_i + δ/2.

Student: And the neighbours?

Lecturer: Put the Ag-Sn ζ phase on the left, with tin fraction c_a, and tin on the right, with tin fraction c_b, where c_a < c_i < c_b. The remaining premises are these.

1. Diffusion is one-dimensional and the temperature is constant.
2. Every atom takes up the same volume in all three phases, no voids form, and there is no net volume flow. Tin and silver fluxes are then equal and opposite.
3. Both neighbours are saturated: each is uniform at the composition that is in equilibrium with the compound. Neither is used up during the growth.
4. Each interface is in local equilibrium. The compound therefore has c = c_i − δ/2 at the ζ side and c = c_i + δ/2 at the tin side.
5. The interdiffusion coefficient D of the compound is constant.
6. The layer has zero thickness at t = 0.
7. The compound's range is separated from both neighbours, so c_i − c_a and c_b − c_i are each larger than δ/2.

I measure x to the right and count the tin flux J positive to the right. J is the number of tin atoms per area and time, multiplied by the volume per atom, so it has the unit of a velocity. Fick's first law then reads J = −D ∂c/∂x.

Student: How does a flux move an interface?

Lecturer: Through conservation of tin. Enclose the interface in a thin slab at rest. Let − mark the left side of the interface and + the right side. If the interface moves right by v dt, material of fraction c₊ is replaced by material of fraction c₋ over that distance. The tin content per area changes by (c₋ − c₊) v dt. The fluxes supply (J₋ − J₊) dt. Equating the two gives

(c₊ − c₋) v = J₊ − J₋.

Student: Which fluxes go in?

Lecturer: The neighbours are uniform, so their fluxes vanish. Inside the layer I make the quasi-steady approximation: I drop ∂c/∂t from the diffusion equation ∂c/∂t = D ∂²c/∂x². What remains is ∂²c/∂x² = 0, so c is linear in x. It rises by δ across the thickness w, and therefore

J = −Dδ/w.

The minus sign says that tin moves left, towards the ζ phase.

Student: Then tin arrives at the ζ side and makes compound there. Why should the other interface contribute at all?

Lecturer: Because silver moves right at the same rate, by premise 2, and it turns tin into compound. Apply the balance at both places. Call the interface positions s₁ on the left and s₂ on the right, and write

P = c_i − c_a, Q = c_b − c_i.

I make a second approximation here: the composition jumps are counted from the centre c_i, so they are P and Q instead of P − δ/2 and Q − δ/2.

Left interface: P ds₁/dt = −Dδ/w − 0, so ds₁/dt = −Dδ/(P w).

Right interface: Q ds₂/dt = 0 − (−Dδ/w), so ds₂/dt = +Dδ/(Q w).

The left interface moves left and the right one moves right. Since w = s₂ − s₁, the two speeds add:

dw/dt = (Dδ/w)(1/P + 1/Q).

Student: So each interface has its own growth law?

Lecturer: They share one thickness w, so the sum has to be integrated. Multiply by w and integrate from w = 0 at t = 0:

w²/2 = Dδ (1/P + 1/Q) t.

Next, 1/P + 1/Q = (P + Q)/(PQ), and P + Q = c_b − c_a. Hence

w² = k t, with k = 2Dδ (c_b − c_a) / [(c_b − c_i)(c_i − c_a)].

Student: Can I check that without using fluxes?

Lecturer: You can check how the growth is shared. The ratio of the two speeds is constant, so the distances travelled are

|s₁| = w Q/(P + Q) and s₂ = w P/(P + Q).

The layer has replaced a thickness |s₁| of ζ phase and a thickness s₂ of tin. These held the tin amount

c_a |s₁| + c_b s₂ = w (c_a Q + c_b P)/(P + Q).

Insert P and Q. The numerator is c_a(c_b − c_i) + c_b(c_i − c_a) = c_i(c_b − c_a), so the amount is c_i w. That is the tin content of a layer with a linear profile centred on c_i. Tin is conserved overall.

Student: I still object to the two approximations. The layer gets thicker, so its composition at a fixed point does change with time. And you shifted the jumps by δ/2. What entitles you to either?

Lecturer: Let us solve the problem without them and see when the same k comes back. Keep the full diffusion equation and try a profile that depends on x and t through η = x/(2√(Dt)) alone, c = f(η). Then

∂c/∂t = −η f′/(2t) and D ∂²c/∂x² = f″/(4t),

so f″ = −2η f′. One integration gives f′ proportional to exp(−η²), and a second gives an error function. Constant compositions at the interfaces require constant values of η there:

s₁ = −2a√(Dt), s₂ = 2b√(Dt), with a and b positive.

With S = erf a + erf b, the profile that meets both interface compositions is

c = c_i − δ/2 + δ (erf η + erf a)/S.

At η = −a the bracket is zero, and at η = b it equals S.

Student: And a and b come from the interface balances?

Lecturer: Yes. The derivative of erf η is (2/√π) exp(−η²), so

D ∂c/∂x = √(D/t) δ exp(−η²)/(√π S).

The left interface has velocity −a√(D/t) and the right one has b√(D/t). With the true jumps P − δ/2 and Q − δ/2, the factor √(D/t) cancels and the balances become

√π (P − δ/2) a exp(a²) S = δ,
√π (Q − δ/2) b exp(b²) S = δ.

Student: How do I know these have a solution?

Lecturer: Dividing one by the other gives

b exp(b²) = a exp(a²) (P − δ/2)/(Q − δ/2).

So b grows continuously from zero as a does. The left side of the first balance then rises continuously from zero without bound, and it equals δ for one value of a. There is one pair (a, b), and the thickness is w = 2(a + b)√(Dt). The parabolic law therefore survives without either approximation. What can differ is the coefficient, which is now 4D(a + b)².

Student: Then show me that it becomes your k.

Lecturer: Let δ tend to zero while c_a, c_i and c_b stay fixed. Because exp(a²) > 1 and S > erf a, the first balance gives

a erf a < δ/[√π (P − δ/2)].

The right side tends to zero, so a does too. The second balance does the same for b. For small arguments the error function tends to 2/√π times its argument, so S/(a + b) tends to 2/√π, while both exponentials tend to 1. The balances then give

a(a + b)/δ → 1/(2P) and b(a + b)/δ → 1/(2Q).

Add them:

(a + b)²/δ → (1/2)(1/P + 1/Q).

Multiplying by 4Dδ turns the right side into 2Dδ(1/P + 1/Q), which is k. The ratio of the full coefficient to k tends to 1. Both approximations are thus justified together, in the limit where δ is small compared with P and with Q.

Student: So a narrower range means slower growth?

Lecturer: At fixed D, yes, because k is proportional to δ. Notice also that D and δ enter k as a product. A thickness measured against time gives Dδ once the three compositions are known, but it does not give D and δ separately.

Student: Put in numbers for Ag₃Sn.

Lecturer: The formula of the compound gives c_i = 0.25. The rest are assumed parameters of a model couple: c_a = 0.18 for the saturated ζ phase, c_b = 1 for the tin, δ = 0.01 and D = 10⁻¹⁵ m²/s. The growth time is t = 10⁶ s.

The composition jumps are P = 0.070 and Q = 0.75, and c_b − c_a = 0.82. Then

k = 2Dδ (c_b − c_a)/(QP) = 3.12 × 10⁻¹⁶ m²/s,

w = √(k t) = 17.7 µm.

Student: Which side gave up more thickness?

Lecturer: The ζ phase. Its interface moved by |s₁| = wQ/(P + Q) = 16.2 µm, and the tin interface by s₂ = wP/(P + Q) = 1.51 µm. The smaller jump P lets the same flux move the left interface farther.

Student: And the price of the two approximations here?

Lecturer: Solve the two balances for a and b numerically. They give a = 0.259 and b = 0.0242, so the full thickness is 2(a + b)√(Dt) = 17.9 µm. That is 1.4 percent more than the quasi-steady value for this model couple.